# Height-Dependent Energy of a Charge Sheet in a Periodic Dielectric Slab: a numerical check

```python
"""Charge sheet centred in a dielectric slab, periodic cell, uniform background.

Result under test (Gaussian units), energy per cell:
  E(L) = (pi q^2 / 6A) [L - kappa (3d - 3d^2/L + d^3/L^2)],  kappa = 1 - 1/eps
so that dE/dL -> pi q^2/(6A) for large L at fixed d, whatever eps is.
  q: sheet charge per cell   A: cell area   L: cell height
  d: slab thickness          eps: out-of-plane dielectric constant of the slab
Lengths are in nm, energies in eV, charges in units of e.
The check solves Poisson's equation by finite volumes and sums charge*potential/2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi
e2 = const.e / (4 * pi * const.epsilon_0) * 1e9              # e^2 in eV nm
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18         # eV nm^2
step = 0.005                                                 # grid step, nm

# Rough typical values for monolayer MoS2
lattice, repeat = 0.316, 5
thick, eps_out, eps_in = 0.60, 6.5, 15.0
gap, affinity = 2.0, 4.0
side = repeat * lattice
area = np.sqrt(3) / 2 * side**2
limit_slope = pi * e2 / (6 * area)


def energy_formula(L, d=thick, eps=eps_out):
    kappa = 1 - 1 / eps
    return limit_slope * (L - kappa * (3*d - 3*d**2/L + d**3/L**2))


def slope_formula(L, d=thick, eps=eps_out):
    return limit_slope * (1 - (1 - 1/eps) * (3*d**2/L**2 - 2*d**3/L**3))


def grid(L):
    n = int(round(L / step))
    return -L / 2 + step * np.arange(n)


def slab_links(L, d, eps):
    """Dielectric constant on the links between neighbouring nodes."""
    return np.where(np.abs(grid(L) + step / 2) < d / 2, eps, 1.0)


def poisson(links, charge, G=0.0, in_plane=None, open_ends=False):
    """Potential for in-plane wave number G; charge is per area at each node."""
    n = len(links)
    c = links / step
    if open_ends:
        c = c.copy()
        c[-1] = 0.0
    diag = c + np.roll(c, 1)
    if G > 0:
        diag = diag + 0.5 * (in_plane + np.roll(in_plane, 1)) * G**2 * step
    if open_ends:                     # outside, the potential decays as exp(-G|z|)
        diag[0] += G - 0.5 * G**2 * step
        diag[-1] += G - 0.5 * G**2 * step
    i = np.arange(n)
    j = (i + 1) % n
    matrix = coo_matrix((np.concatenate([diag, -c, -c]),
                         (np.concatenate([i, i, j]), np.concatenate([i, j, i]))),
                        shape=(n, n)).tocsc()
    if G > 0:
        return spsolve(matrix, 4 * pi * charge)
    phi = np.zeros(n)                 # neutral cell: fix the free constant at node 0
    phi[1:] = spsolve(matrix[1:, 1:], 4 * pi * charge[1:])
    return phi


def gaussian(L, width):
    g = np.exp(-grid(L)**2 / (2 * width**2))
    return g / g.sum()


def sheet_solution(L, links, offset=0.0, width=0.0):
    """Energy (eV) and potential (V) for sheet plus background, unit charge."""
    n = len(links)
    if width > 0:
        shape = gaussian(L, width)
    else:
        shape = np.zeros(n)
        shape[int(round((offset + L / 2) / step))] = 1.0
    charge = (shape - 1.0 / n) / area
    phi = poisson(links, charge)
    return 0.5 * area * e2 * charge @ phi, e2 * phi


def sheet_energy(L, d=thick, eps=eps_out, **kw):
    return sheet_solution(L, slab_links(L, d, eps), **kw)[0]


# ---- energy formula against the Poisson solver
worst = 0.0
for L, d, eps in [(1.5, 0.6, 6.5), (3.0, 0.6, 6.5), (4.0, 2.0, 12.0),
                  (2.0, 1.8, 3.0), (6.0, 0.6, 50.0)]:
    ratio = sheet_energy(L, d, eps) / energy_formula(L, d, eps)
    worst = max(worst, abs(ratio - 1))
assert worst < 2e-4

# ---- vacuum case against a plane-wave sum
k = 2 * pi / 3.0 * np.arange(1, 200001)
plane_wave = 2 * pi * e2 / (area * 3.0) * 2 * np.sum(1 / k**2)
assert abs(plane_wave / energy_formula(3.0, eps=1.0) - 1) < 1e-5

# ---- large-height slope: same for all eps at fixed thickness
far_slopes = {}
for eps in (2.0, 6.5, 20.0):
    far_slopes[eps] = (sheet_energy(60.0, eps=eps) - sheet_energy(40.0, eps=eps)) / 20
    assert abs(far_slopes[eps] / limit_slope - 1) < 1e-3

# ---- finite-height slope
numeric_slope = (sheet_energy(3.1) - sheet_energy(2.9)) / 0.2
assert abs(numeric_slope / slope_formula(3.0) - 1) < 2e-3
assert slope_formula(3.0) < 0.95 * limit_slope

# ---- counterexample: slab thickness grows with the cell
ratio_slopes = {}
for eps in (2.0, 20.0):
    s = (sheet_energy(12.0, 6.0, eps) - sheet_energy(8.0, 4.0, eps)) / 4
    ratio_slopes[eps] = s
    assert abs(s / (limit_slope * (1 - 7 / 8 * (1 - 1 / eps))) - 1) < 1e-3

# ---- smooth dielectric profile: same slope, offset set by integral of 1 - 1/eps
smooth = {}
for L in (40.0, 60.0):
    links = 1 + 5.5 * np.exp(-((grid(L) + step / 2) / 0.3)**4)
    smooth[L] = sheet_solution(L, links)[0]
smooth_slope = (smooth[60.0] - smooth[40.0]) / 20
weight = np.sum(1 - 1 / links) * step
smooth_offset = smooth[60.0] - limit_slope * 60
assert abs(smooth_slope / limit_slope - 1) < 1e-3
# the remaining difference is of relative size thickness/height, about 1 %
assert abs(smooth_offset / (-3 * limit_slope * weight) - 1) < 0.02

# ---- sheet displaced from the centre
z0, L0 = 0.155, 3.0
kappa = 1 - 1 / eps_out


def displaced_formula(L):
    return (2 * pi * e2 * z0**2 * kappa * (1 - kappa) * (1 - thick / L)
            / (area * L * (1 - kappa * thick / L)))


for L in (3.0, 6.0):
    shift = sheet_energy(L, offset=z0) - sheet_energy(L)
    assert abs(shift / displaced_formula(L) - 1) < 0.01

# ---- sheet of finite Gaussian width
width = 0.10
width_shift = sheet_energy(L0, width=width) - sheet_energy(L0)
width_formula = e2 / (area * eps_out) * (-2 * np.sqrt(pi) * width
                                         + 2 * pi * width**2 / L0)
# the formula ignores the small tails outside the slab
assert abs(width_shift / width_formula - 1) < 0.03

# ---- point-like charge: in-plane Fourier components of a hexagonal cell
G1 = 4 * pi / (np.sqrt(3) * side)


def shells(w):
    count = {}
    for m in range(-18, 19):
        for n in range(-18, 19):
            s = m * m + m * n + n * n
            if 0 < s and G1 * np.sqrt(s) * w < 4.5:
                count[s] = count.get(s, 0) + 1
    return [(G1 * np.sqrt(s), c) for s, c in sorted(count.items())]


def kernel(L, G, w, ez, ep, open_ends=False):
    g = gaussian(L, w)
    phi = poisson(slab_links(L, thick, ez), g, G, slab_links(L, thick, ep), open_ends)
    return np.exp(-(G * w)**2) * (g @ phi)


def lateral_energy(L, w, ez=eps_out, ep=eps_in):
    return e2 / (2 * area) * sum(c * kernel(L, G, w, ez, ep) for G, c in shells(w))


def isolated_energy(w, ez=eps_out, ep=eps_in):
    x, wt = np.polynomial.legendre.leggauss(60)
    Gs, wt = 2.5 / w * (x + 1), 2.5 / w * wt
    return e2 / (4 * pi) * sum(t * G * kernel(2.0, G, w, ez, ep, True)
                               for G, t in zip(Gs, wt))


vacuum_total = sheet_energy(L0, eps=1.0, width=width) + lateral_energy(L0, width, 1, 1)
kz = 2 * pi / L0 * np.arange(-40, 41)
kz = kz[kz != 0]
wave_sum = np.sum(np.exp(-(kz * width)**2) / kz**2)
kz_all = np.append(kz, 0.0)
for G, c in shells(width):
    K2 = G**2 + kz_all**2
    wave_sum += c * np.sum(np.exp(-K2 * width**2) / K2)
assert abs(vacuum_total / (2 * pi * e2 / (area * L0) * wave_sum) - 1) < 2e-3
assert abs(isolated_energy(width, 1, 1) / (e2 / (2 * np.sqrt(pi) * width)) - 1) < 2e-3

lateral = {L: lateral_energy(L, width) for L in (1.5, 3.0, 4.0)}
assert abs(lateral[3.0] - lateral[1.5]) < 1e-3
assert abs(lateral[4.0] - lateral[3.0]) < 1e-4
isolated = isolated_energy(width)
size_error = sheet_energy(L0, width=width) + lateral[3.0] - isolated
narrow = 0.08
size_error_narrow = (sheet_energy(L0, width=narrow) + lateral_energy(L0, narrow)
                     - isolated_energy(narrow))
assert abs(size_error - size_error_narrow) < 0.01

# ---- fields and potential drops
sheet_field = 2 * pi * e2 / area                              # V/nm, without slab
phi = sheet_solution(L0, slab_links(L0, thick, eps_out))[1]
mid, edge = len(phi) // 2, len(phi) // 2 + int(round(thick / 2 / step))
slab_drop = phi[mid] - phi[edge]
drop_formula = sheet_field / eps_out * thick / 2 * (1 - thick / (2 * L0))
assert abs(slab_drop / drop_formula - 1) < 1e-3
assert slab_drop < gap


# ---- opposite sign of charge: electron well in the vacuum
def well_depth(L):
    return pi * e2 * (L - thick)**2 / (2 * area * L)


def zero_point(L):
    return 0.5 * np.sqrt(4 * pi * e2 * hbar2_m / (area * L))


Lw = 5.0
phi = sheet_solution(Lw, slab_links(Lw, thick, eps_out))[1]
edge = len(phi) // 2 + int(round(thick / 2 / step))
assert abs((phi[edge] - phi[0]) / well_depth(Lw) - 1) < 1e-3
centred = np.roll(phi, len(phi) // 2) - phi[0]
inside = np.abs(grid(Lw)) < (Lw - thick) / 2 - step / 2
potential = centred[inside]
ground = eigh_tridiagonal(potential + hbar2_m / step**2,
                          -0.5 * hbar2_m / step**2 * np.ones(len(potential) - 1),
                          select='i', select_range=(0, 0))[0][0]
assert abs(ground / zero_point(Lw) - 1) < 5e-3
spill_height = brentq(lambda L: well_depth(L) - zero_point(L) - affinity, 1.0, 30.0)

one_percent = brentq(lambda L: slope_formula(L) / limit_slope - 0.99, 2.0, 100.0)
offset_limit = -3 * limit_slope * kappa * thick

# ---- printed numbers
print(f"e^2 = {e2:.5f} eV nm")
print(f"rough lattice constant = {lattice} nm, cell {repeat} x {repeat}")
print(f"cell side = {side:.3f} nm, area A = {area:.4f} nm^2")
print(f"rough slab thickness d = {thick:.2f} nm")
print(f"rough eps out of plane = {eps_out}, in plane = {eps_in}")
print(f"kappa = 1 - 1/eps = {kappa:.4f}")
print(f"limiting slope pi e^2/(6A) = {limit_slope:.4f} eV/nm")
print(f"limiting slope = {limit_slope*const.e*1e9*1e12:.2f} pN")
print(f"limiting offset = {offset_limit:.4f} eV")
for L in (1.5, 2.0, 3.0, 4.0, 6.0):
    print(f"L = {L:.1f} nm: E formula {energy_formula(L):.4f} eV, "
          f"solver {sheet_energy(L):.4f} eV, slope {slope_formula(L):.4f} eV/nm")
print(f"solver slope near L = 3 nm = {numeric_slope:.4f} eV/nm")
print(f"slope within 1 % of limit above L = {one_percent:.2f} nm")
print(f"largest relative error of energy formula = {worst:.1e}")
for eps, s in far_slopes.items():
    print(f"solver slope, 40 to 60 nm, eps = {eps}: {s:.5f} eV/nm")
for eps, s in ratio_slopes.items():
    print(f"solver slope with d = L/2, eps = {eps}: {s:.5f} eV/nm")
print(f"smooth profile: slope = {smooth_slope:.5f} eV/nm")
print(f"smooth profile: integral of 1 - 1/eps = {weight:.4f} nm")
print(f"smooth profile: offset at 60 nm = {smooth_offset:.4f} eV")
print("Neglected effects at L = 3 nm:")
print(f"sheet displaced by {z0} nm: {1e3*displaced_formula(L0):+.2f} meV")
print(f"sheet of Gaussian width {width:.2f} nm: {1e3*width_shift:+.1f} meV")
print(f"d larger by 0.05 nm: "
      f"{1e3*(energy_formula(L0, d=0.65)-energy_formula(L0)):+.1f} meV")
print(f"eps 5.0 in place of 6.5: "
      f"{1e3*(energy_formula(L0, eps=5.0)-energy_formula(L0)):+.1f} meV")
print(f"lateral energy, point-like charge = {lateral[3.0]:.4f} eV")
print(f"its change from L = 1.5 to 3 nm = {1e3*(lateral[3.0]-lateral[1.5]):.1e} meV")
print(f"isolated point-like charge, same width = {isolated:.4f} eV")
print(f"total finite-size error, width 0.10 nm = {size_error:.4f} eV")
print(f"total finite-size error, width 0.08 nm = {size_error_narrow:.4f} eV")
print(f"field at sheet inside slab = {10*sheet_field/eps_out:.2f} MV/cm")
print(f"vacuum field at slab face = {10*sheet_field*(1-thick/L0):.2f} MV/cm")
print(f"potential drop, centre to face = {slab_drop:.4f} V; rough gap {gap} eV")
print("Opposite sign of charge, electron well in vacuum:")
print(f"well depth at L = 3 nm = {well_depth(L0):.3f} eV")
print(f"well depth at L = 5 nm = {well_depth(Lw):.3f} eV")
print(f"zero-point energy at L = 5 nm = {zero_point(Lw):.4f} eV, solver {ground:.4f} eV")
print(f"spill height for rough affinity {affinity} eV = {spill_height:.2f} nm")
print("PASS")
```

Running it gives:

```
e^2 = 1.43996 eV nm
rough lattice constant = 0.316 nm, cell 5 x 5
cell side = 1.580 nm, area A = 2.1619 nm^2
rough slab thickness d = 0.60 nm
rough eps out of plane = 6.5, in plane = 15.0
kappa = 1 - 1/eps = 0.8462
limiting slope pi e^2/(6A) = 0.3487 eV/nm
limiting slope = 55.87 pN
limiting offset = -0.5312 eV
L = 1.5 nm: E formula 0.1761 eV, solver 0.1761 eV, slope 0.2449 eV/nm
L = 2.0 nm: E formula 0.3097 eV, solver 0.3097 eV, slope 0.2850 eV/nm
L = 3.0 nm: E formula 0.6142 eV, solver 0.6142 eV, slope 0.3181 eV/nm
L = 4.0 nm: E formula 0.9395 eV, solver 0.9395 eV, slope 0.3308 eV/nm
L = 6.0 nm: E formula 1.6126 eV, solver 1.6126 eV, slope 0.3405 eV/nm
solver slope near L = 3 nm = 0.3180 eV/nm
slope within 1 % of limit above L = 9.35 nm
largest relative error of energy formula = 2.2e-05
solver slope, 40 to 60 nm, eps = 2.0: 0.34867 eV/nm
solver slope, 40 to 60 nm, eps = 6.5: 0.34861 eV/nm
solver slope, 40 to 60 nm, eps = 20.0: 0.34860 eV/nm
solver slope with d = L/2, eps = 2.0: 0.19617 eV/nm
solver slope with d = L/2, eps = 20.0: 0.05885 eV/nm
smooth profile: slope = 0.34856 eV/nm
smooth profile: integral of 1 - 1/eps = 0.5900 nm
smooth profile: offset at 60 nm = -0.6099 eV
Neglected effects at L = 3 nm:
sheet displaced by 0.155 nm: +4.20 meV
sheet of Gaussian width 0.10 nm: -34.4 meV
d larger by 0.05 nm: -27.7 meV
eps 5.0 in place of 6.5: +23.6 meV
lateral energy, point-like charge = 0.2013 eV
its change from L = 1.5 to 3 nm = -6.1e-02 meV
isolated point-like charge, same width = 0.6283 eV
total finite-size error, width 0.10 nm = 0.1528 eV
total finite-size error, width 0.08 nm = 0.1541 eV
field at sheet inside slab = 6.44 MV/cm
vacuum field at slab face = 33.48 MV/cm
potential drop, centre to face = 0.1738 V; rough gap 2.0 eV
Opposite sign of charge, electron well in vacuum:
well depth at L = 3 nm = 2.009 eV
well depth at L = 5 nm = 4.051 eV
zero-point energy at L = 5 nm = 0.1786 eV, solver 0.1786 eV
spill height for rough affinity 4.0 eV = 5.12 nm
PASS
```
